# Why Thicker Fluorocarbon Films on Nitride Point to Inefficient Carbon Removal

**Question.** In a fluorocarbon plasma that etches silicon dioxide and silicon nitride side by side, the steady fluorocarbon film can be thicker on the nitride. Oxygen and nitrogen from the etched solids both carry carbon away. Does the thicker film mean that the nitride offers fewer nitrogen atoms, or that each nitrogen atom removes less carbon?

**Answer.** Carbon arrives from the plasma and forms a film. Ions and fluorine remove part of it directly. The rest must leave with atoms released from the solid underneath: oxygen can form CO, and nitrogen can form FCN or CN. Removal by the solid is therefore a product of three factors: how many O or N atoms a volume contains, how fast that volume is etched, and how much carbon each released atom takes along. Counting atoms fixes only the first factor. A carbon balance links the other two to the film thickness.

**Atoms per volume**

Let $\rho$ be the mass density of the solid, $M$ the molar mass of its formula unit and $\nu$ the number of O or N atoms in that unit. The number density of these atoms is

$$n=\frac{\nu\rho N_A}{M},\qquad \nu=2\ \text{for SiO}_2,\quad \nu=4\ \text{for Si}_3\text{N}_4 .$$

With rough densities of 2.2 g/cm³ for oxide and 3.1 g/cm³ for dense nitride, standard atomic masses give

$$n_O=44.1\ \text{nm}^{-3},\qquad n_N=53.2\ \text{nm}^{-3},\qquad \frac{n_O}{n_N}=0.828 .$$

In the usual unit these are $4.41\times10^{22}$ and $5.32\times10^{22}$ cm⁻³. Each etched volume of dense nitride thus releases about 21% more N than the same volume of oxide releases O. The crystal cells of cristobalite and beta-nitride give the same order, about 47 and 55 nm⁻³.

A shortage of nitrogen in the solid is thereby excluded, provided the nitride is dense. Since $n_N$ is proportional to $\rho$ at fixed composition, the two counts become equal at $0.828\times3.1\approx2.57$ g/cm³. The ratio 0.828 is only as good as the two densities: for oxide at 2.2–2.3 and nitride at 2.8–3.2 g/cm³ it ranges from 0.80 to 0.96.

**From the count to the film**

Let $d$ be the film thickness, $c$ its carbon density, $J$ the arriving carbon flux that sticks, $L(d)$ the carbon flux lost by the film itself, and $R(d)$ the etch rate of the solid beneath it. Let $e$ be the mean number of carbon atoms removed per released O or N, taken as independent of $d$. The solid releases $nR$ atoms per area and time, so

$$c\,\frac{\mathrm{d}d}{\mathrm{d}t}=J-G(d),\qquad G(d)=L(d)+e\,n\,R(d).$$

Suppose first that both materials share $J$, $L(d)$ and $R(d)$. A common $R(d)$ means equal etched volume per time *at equal film thickness*; the steady etch rates may still differ.

Start both surfaces bare, and let the oxide film grow until it stops at $d_O$, the first thickness where $J=G_O$. If $e_Nn_N>e_On_O$, then at this thickness

$$J-G_N(d_O)=G_O(d_O)-G_N(d_O)=-(e_Nn_N-e_On_O)R(d_O)<0 .$$

If nitride forms a film at all, $J-G_N$ is positive at $d=0$. Being continuous, it must vanish before $d_O$, and the nitride film stops there. If nitride forms no film, its film is again not the thicker one. Equal products $en$ give equal films. A thicker nitride film therefore requires

$$e_Nn_N<e_On_O\quad\Longrightarrow\quad \frac{e_N}{e_O}<\frac{n_O}{n_N}=0.828 .$$

This is the counting argument in its valid form. With equal efficiencies, the extra nitrogen would make the nitride film thinner, so a thicker one demands a lower efficiency. The argument uses no particular shape of $L$ or $R$.

**Why nitrogen can still be scarce per unit time**

The supply per time is $nR$, not $n$. A thicker film slows etching, so nitride may release fewer atoms per second. Under a common $R(d)$ this is a response to the film: the lower efficiency starts the thickening, and the reduced release then adds to it.

If the rate laws are not known to be common, less can be concluded. In steady state $enR=J-L(d)$. If $L$ rises with thickness, $d_N>d_O$ gives

$$e_Nn_NR_N=J-L(d_N)<J-L(d_O)=e_On_OR_O,$$

$$\frac{e_N}{e_O}<\frac{n_OR_O}{n_NR_N},$$

where the rates are those under the steady films. This forces $e_N<e_O$ only if $R_N/R_O\ge n_O/n_N$. Below that ratio, the count and the two rates leave the question open.

Both inequalities were tested on randomly drawn rate laws and rising film losses. The first ordering held in all 348 pairs with a common rate law, and the second bound in all 146 pairs with separate laws and a thicker nitride film.

**An explicit film thickness**

Let ions spend a share $1-u$ of their action in the film and $u=e^{-d/\lambda}$ at the interface, where this $e$ is the base of natural logarithms and $\lambda$ an attenuation length. Then

$$L=L_\infty(1-u),\qquad R=R_0u .$$

Write $a=e\,n\,R_0$ for the carbon flux that a bare solid could remove, with $e$ again the efficiency. The steady balance becomes

$$J=L_\infty(1-u)+au\quad\Longrightarrow\quad L_\infty-J=(L_\infty-a)u,$$

and, since $d=-\lambda\ln u$,

$$d=\lambda\ln\frac{L_\infty-a}{L_\infty-J}.$$

A positive thickness needs $0<u<1$, which allows $a<J<L_\infty$ or $L_\infty<J<a$. A small deviation $\delta$ obeys $c\,\dot\delta=-G'(d)\delta$, with

$$G'(d)=\frac{(L_\infty-a)u}{\lambda}=\frac{L_\infty-J}{\lambda}.$$

The first range is therefore stable and the second unstable. In the stable range, $d\to0$ as $J\to a$, while $d\to\infty$ and etching stops as $J\to L_\infty$.

**The numbers**

Take $J=140$ and $L_\infty=160$ nm⁻² s⁻¹, $\lambda=1.2$ nm and $R_0=300$ nm/min for both solids. Choose $e_O=0.50$. The factor 60 below converts minutes to seconds:

$$a_O=0.50\times44.1\times\frac{300}{60}\approx110.3\ \text{nm}^{-2}\,\text{s}^{-1},$$

$$d_O=1.2\ln\frac{160-110.3}{160-140}\approx1.09\ \text{nm}.$$

Nitride with the *same* efficiency has $a_N=133.1$ nm⁻² s⁻¹ and a film of only 0.36 nm. With $e_N=0.20$ instead, $a_N=53.2$ nm⁻² s⁻¹ and

$$d_N=1.2\ln\frac{160-53.2}{20}\approx2.01\ \text{nm}.$$

Integrating the balance in time, from a bare surface and from a 5 nm film, leads to these same thicknesses. The films are equal at $e_N=0.828\times0.50\approx0.414$; between 0.414 and 0.50, nitrogen is less efficient and the nitride film is still the thinner one.

The steady etch rates are 120.6 nm/min for oxide and 56.2 nm/min for the less efficient nitride, a selectivity of about 2.1. The atoms released per time are

$$44.1\times\frac{120.6}{60}\approx88.7,\qquad 53.2\times\frac{56.2}{60}\approx49.9\ \text{nm}^{-2}\,\text{s}^{-1}.$$

Nitrogen is scarcer per second although it is denser in the solid. The rate ratio, 0.47, lies below 0.828, so unless $J$ and $L(d)$ are known, the conclusion here rests on the common rate law.

As long as both materials carry a film, subtracting the two thickness formulas removes $J$:

$$d_N-d_O=\lambda\ln\frac{L_\infty-a_N}{L_\infty-a_O}\approx0.92\ \text{nm}.$$

Raising $J$ to 145 nm⁻² s⁻¹, all else fixed, thickens the films to 1.44 and 2.36 nm and leaves this difference unchanged.

**Two rival causes**

The first is a slower intrinsic etch law. Keep $e_N=0.50$ but reduce the nitride's $R_0$ to 120 nm/min. The product $a_N$ is again 53.2 nm⁻² s⁻¹, and the film is again 2.01 nm. Thickness alone cannot distinguish the cases, but the etch rate is now 22.5 instead of 56.2 nm/min. Dividing the steady balances of the two materials gives

$$\frac{e_N}{e_O}=\frac{J-L(d_N)}{J-L(d_O)}\,\frac{n_OR_O}{n_NR_N},$$

which returns 0.40 for the inefficient nitride and 1.00 for the slow one. Its use requires accurate knowledge of $J$ and $L(d)$, because $J-L(d_N)$ is here only about 10 nm⁻² s⁻¹, a small difference of large fluxes. An error of ±5% in $J$ spreads the two results over 0.14–0.59 and 0.35–1.47, and an error of ±0.2 nm in $d_N$ over 0.22–0.62 and 0.54–1.55, so the two cases can overlap.

This rival matters because a common volume rate is a strong assumption. At 200 ions per nm² per s, it means 0.55 Si per ion from bare oxide but 1.00 from bare nitride. If the *silicon* yield per ion were common instead, the relevant count would be atoms per silicon: 2 for oxide and 4/3 for nitride. At equal $e$, $a_N$ would then be $\tfrac23a_O\approx73.5$ nm⁻² s⁻¹, and the nitride film about 1.8 nm, thicker than the oxide's without any loss of efficiency.

The second rival is fluorine. Each Si leaving as SiF₄ takes four F atoms, which might otherwise have helped to remove carbon. If each costs $b$ carbon removals, $en$ becomes $en-4bn_{Si}$. With $n_{Si}=n_O/2$ in oxide and $3n_N/4$ in nitride,

$$e\,n_O-4b\,\frac{n_O}{2}=(e-2b)n_O,\qquad e\,n_N-4b\,\frac{3n_N}{4}=(e-3b)n_N .$$

At equal $e$, the nitride film is thicker when $(e-3b)n_N<(e-2b)n_O$, hence when

$$b>\frac{e(n_N-n_O)}{3n_N-2n_O}\approx0.064 .$$

For $b=0.10$ the films are 1.86 nm on oxide and 2.01 nm on nitride. The *net* carbon removal per N is indeed lower, but silicon's demand for fluorine is responsible, not the chemistry of nitrogen. With $J$ and $L(d)$ known, thickness and rate yield this net efficiency for each material. Separating its two parts takes a further assumption, such as the equal $e$ and $b$ used here. The demand is not small: the silicon etched under the steady films of the main example takes 177 (oxide) and 150 (nitride) F per nm² per s, against 280 arriving if all carbon comes as CF₂. The equal-efficiency nitride with its 0.36 nm film would need about 590, and bare surfaces etching at 300 nm/min about 440 (oxide) and 800 (nitride). The common bare rate therefore presumes further fluorine from the plasma. The steady states may need it too: the films themselves lose 96 (oxide) and 130 (nitride) C per nm² per s, which leaves only about one F per lost carbon, and if that carbon leaves as CF₂ the totals rise to about 370 and 410.

**Beside a real etch**

The parameters represent, roughly, a high-density fluorocarbon plasma with a biased wafer: an ion current of 3.2 mA/cm², nanometre films and etch rates of order 100 nm/min. The efficiencies are chosen, not measured. Real nitride may also break the premise of the count. A light film of 2.5 g/cm³, with Si and N still in the ratio 3:4 and 20% of all atoms hydrogen, holds 42.4 N per nm³, about 4% below the oxygen count. The bound then becomes $e_N/e_O<44.1/42.4\approx1.04$, which no longer proves nitrogen less efficient. Carbon removal by the released hydrogen would need its own term.

**What the thicker film shows**

For dense nitride, it cannot be due to fewer nitrogen atoms per volume. It shows a lower net carbon removal per nitrogen atom than per oxygen atom if both films grew from bare surfaces, if arrival, film loss and volume etch rate at equal thickness are common to both materials, and if the removal per atom does not change with film thickness. To assign that deficit to nitrogen itself, the fluorine cost must also be excluded. One possible channel is N₂, which carries no carbon: if there were no fluorine cost and every carbon-bearing product held one N and one C, $e_N=0.20$ would mean that 80% of the nitrogen leaves without carbon. The atom count permits this channel but does not prove it.

## Calculated quantities

```
oxide mass density (rough): 2.2 g/cm3
nitride mass density (rough): 3.1 g/cm3
O density in oxide: 44.1 nm^-3
N density in nitride: 53.2 nm^-3
same, O: 4.41 1e22 cm^-3
same, N: 5.32 1e22 cm^-3
ratio n_N/n_O: 1.207
ratio n_O/n_N: 0.828
O density, cristobalite cell: 46.4 nm^-3
N density, beta-nitride cell: 55.1 nm^-3
nitride density where n_N = n_O: 2.57 g/cm3
light nitride: mass density: 2.5 g/cm3
light nitride: H atom fraction: 0.20
light nitride: N density: 42.4 nm^-3
carbon arrival J: 140 nm^-2 s^-1
film loss limit Linf: 160 nm^-2 s^-1
attenuation length lam: 1.2 nm
bare etch rate R0: 300 nm/min
film carbon density c: 35 nm^-3
ion flux (rough): 200 nm^-2 s^-1
ion current density: 3.2 mA/cm2
Si per ion, bare oxide: 0.55
Si per ion, bare nitride: 1.00
film C per ion at Linf: 0.80
efficiency e_O: 0.50
efficiency e_N, lower case: 0.20
oxide: a = e n R0: 110.3 nm^-2 s^-1
oxide: film: 1.09 nm
oxide: etch rate: 120.6 nm/min
nitride, equal e: a = e n R0: 133.1 nm^-2 s^-1
nitride, equal e: film: 0.36 nm
nitride, equal e: etch rate: 222.9 nm/min
nitride, lower e: a = e n R0: 53.2 nm^-2 s^-1
nitride, lower e: film: 2.01 nm
nitride, lower e: etch rate: 56.2 nm/min
O released, oxide: 88.7 nm^-2 s^-1
N released, lower e: 49.9 nm^-2 s^-1
etch-rate ratio R_N/R_O, lower e: 0.47
e_N for equal films: 0.414
film difference, lower e: 0.916 nm
raised arrival J: 145 nm^-2 s^-1
raised J: oxide film: 1.44 nm
raised J: nitride film: 2.36 nm
slow-rate rival: R0 of nitride: 120.0 nm/min
slow-rate rival: etch rate: 22.5 nm/min
inferred e_N/e_O, lower e: 0.40
inferred e_N/e_O, slow-rate rival: 1.00
F demand, oxide: 177 nm^-2 s^-1
F demand, nitride: 150 nm^-2 s^-1
F arriving if carbon comes as CF2: 280 nm^-2 s^-1
b where order reverses, equal e: 0.064 C per F
trial b: 0.10 C per F
trial b: oxide film: 1.86 nm
trial b: nitride film: 2.01 nm
random laws checked: 348 common, 146 separate
```
